# Zero-temperature shot noise and the Fano factor of a coherent channel: verification in Python

```python
"""Zero-temperature shot noise of a coherent conductor.

Result under test (atomic units, spin-degenerate, one-sided spectrum):
    I = (V/pi) sum T_n,   S = (2V/pi) sum T_n (1 - T_n),
    F = S/(2I) = sum T_n (1 - T_n) / sum T_n,
where V is the bias, T_n are the eigenvalues of t^dagger t, t is the
transmission matrix, I the current, S the noise and F the Fano factor.
The main test evolves a many-electron Slater state in real time and
compares the growth of its charge cumulants with scattering theory.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import expit


# ---------- Real-time many-electron test (one spin, hopping = 1) ----------
leg_energy = np.array([0.3, -0.3])
mu_left, mu_right = 0.6, -0.6
dilute_filling = 0.2
# Distances of the Fermi levels from the leg energies; the two signs
# that occur are equivalent by the symmetry of the band.
edge_offsets = np.abs(mu_left - leg_energy)
edge_velocities = np.sqrt(4 - edge_offsets**2)


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


# The junction bond mixes the two legs.
junction = rotation(0.5) @ np.diag([0.9, 0.3]) @ rotation(np.pi / 4).T


def level_mismatch(length):
    """Distance of the Fermi levels from the middle of a level gap."""
    count = (length + 1) * np.arccos(-edge_offsets / 2) / np.pi
    return np.max(np.abs(count % 1 - 0.5))


# This choice of lead length removes the rounding of the bias window.
length = min(range(220, 261), key=level_mismatch)
half = 2 * length
chain = -np.eye(length, k=1) - np.eye(length, k=-1)
lead = np.kron(chain, np.eye(2)) + np.kron(np.eye(length), np.diag(leg_energy))
hamiltonian = np.zeros((2 * half, 2 * half))
hamiltonian[:half, :half] = lead
hamiltonian[half:, half:] = lead
hamiltonian[half:half + 2, half - 2:half] = -junction
hamiltonian[half - 2:half, half:half + 2] = -junction.T

lead_levels, lead_orbitals = np.linalg.eigh(lead)
from_left = lead_orbitals[:, lead_levels < mu_left]
from_right = lead_orbitals[:, lead_levels < mu_right]
n_left, n_right = from_left.shape[1], from_right.shape[1]
initial = np.zeros((2 * half, n_left + n_right))
initial[:half, :n_left] = from_left
initial[half:, n_left:] = from_right
full_occupation = np.ones(n_left + n_right)
dilute_occupation = full_occupation.copy()
in_window = lead_levels[lead_levels < mu_left] > mu_right
dilute_occupation[:n_left][in_window] = dilute_filling

levels, vectors = np.linalg.eigh(hamiltonian)
projected = vectors.T @ initial
times = np.linspace(30, 0.6 * length, 15)
cumulants = {"full": [], "dilute": []}
for time in times:
    phase = np.exp(-1j * levels * time)
    right_part = vectors[half:] @ (phase[:, None] * projected)
    overlap = right_part.conj().T @ right_part
    for name, occ in (("full", full_occupation), ("dilute", dilute_occupation)):
        root = np.sqrt(occ)
        m = root[:, None] * overlap * root[None, :]
        m2 = m @ m
        tr1, tr2 = np.trace(m).real, np.trace(m2).real
        tr3 = np.sum(m2 * m.T).real
        cumulants[name].append([tr1, tr1 - tr2, tr1 - 3 * tr2 + 2 * tr3])

# Sharp Fermi edges add a logarithm to the fluctuations. In a lead of
# finite length it is the log of a sine that vanishes at the return time
# of the reflected wave; for short times it reduces to ln(t).
angles = np.pi * np.outer(times, edge_velocities) / (2 * (length + 1))
edge_log = np.mean(np.log(np.sin(angles)), axis=1)


def growth_rate(values, with_log):
    """Linear growth rate of a cumulant, by least squares."""
    columns = [times, np.ones_like(times)]
    if with_log:
        columns.append(edge_log)
    return np.linalg.lstsq(np.array(columns).T, values, rcond=None)[0][0]


full = np.array(cumulants["full"])
dilute = np.array(cumulants["dilute"])
sim_mean = growth_rate(full[:, 0], False)
sim_var = growth_rate(full[:, 1], True)
sim_third = growth_rate(full[:, 2], True)
sim_dilute_mean = growth_rate(dilute[:, 0], False)
sim_dilute_var = growth_rate(dilute[:, 1], True)


def lattice_tdagger_t(energy):
    """t^dagger t of the junction from the surface Green functions."""
    z = energy - leg_energy
    width = np.sqrt(4 - z**2)
    g = np.diag((z - 1j * width) / 2)
    bond = -junction
    dressed = bond @ np.linalg.inv(np.eye(2) - g @ bond.T @ g @ bond)
    t = np.diag(np.sqrt(width)) @ dressed @ np.diag(np.sqrt(width))
    return t.conj().T @ t


nodes, weights = np.polynomial.legendre.leggauss(40)
th_mean = th_var = th_third = th_naive = th_dilute_var = 0.0
for x, w in zip(nodes, weights):
    matrix = lattice_tdagger_t(0.5 * (mu_left - mu_right) * x)
    w = w * 0.5 * (mu_left - mu_right) / (2 * np.pi)
    T = np.linalg.eigvalsh(matrix)
    assert T.min() >= 0 and T.max() <= 1 + 1e-10
    diagonal = np.diag(matrix).real
    th_mean += w * np.sum(T)
    th_var += w * np.sum(T * (1 - T))
    th_third += w * np.sum(T * (1 - T) * (1 - 2 * T))
    th_naive += w * np.sum(diagonal * (1 - diagonal))
    p = dilute_filling * T
    th_dilute_var += w * np.sum(p * (1 - p))
T_centre = np.linalg.eigvalsh(lattice_tdagger_t(0.0))

# Tolerances allow for transients that decay only as powers of time.
assert abs(sim_mean / th_mean - 1) < 0.01, (sim_mean, th_mean)
assert abs(sim_var / th_var - 1) < 0.02, (sim_var, th_var)
assert abs(sim_third / th_third - 1) < 0.06, (sim_third, th_third)
assert abs(sim_dilute_var / th_dilute_var - 1) < 0.02, (
    sim_dilute_var, th_dilute_var)
assert abs(sim_dilute_mean / (dilute_filling * th_mean) - 1) < 0.02, (
    sim_dilute_mean, dilute_filling * th_mean)
assert abs(th_naive / sim_var - 1) > 0.2


# ---------- Occupation formula against a random scattering matrix ----------
def noise_kernel(T, f_left, f_right):
    """Noise integrand at one energy, summed over eigenchannels (axis 0)."""
    thermal = f_left * (1 - f_left) + f_right * (1 - f_right)
    return np.sum(T * thermal + T * (1 - T) * (f_left - f_right)**2, axis=0)


rng = np.random.default_rng(7)
s_matrix = np.linalg.qr(rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6)))[0]
right_projector = np.diag([0.0] * 3 + [1.0] * 3)
current_matrix = right_projector - s_matrix.conj().T @ right_projector @ s_matrix
T_random = np.linalg.svd(s_matrix[3:, :3], compute_uv=False)**2
for f_l, f_r in ((1.0, 0.0), (0.8, 0.3), (0.4, 0.4)):
    f = np.array([f_l] * 3 + [f_r] * 3)
    direct = np.sum(np.abs(current_matrix)**2 * np.outer(f, 1 - f))
    assert abs(direct - noise_kernel(T_random, f_l, f_r)) < 1e-12


# ---------- Transmission of an inverted parabola ----------
def parabola_transmission(eps, edge=15.0):
    """Integrate psi'' = -(x^2 + 2 eps) psi from an outgoing wave."""
    p = np.sqrt(edge**2 + 2 * eps)
    start = [1 + 0j, 1j * p - edge / (2 * p**2)]
    sol = solve_ivp(lambda x, y: [y[1], -(x * x + 2 * eps) * y[0]],
                    (edge, -edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    psi, slope = sol.y[:, -1]
    incident = 0.5 * (psi + (slope - edge / (2 * p**2) * psi) / (1j * p))
    return 1 / abs(incident)**2


parabola_error = max(abs(parabola_transmission(e) - expit(2 * np.pi * e))
                     for e in (-0.3, -0.1, 0.0, 0.2))
assert parabola_error < 1e-3

# ---------- GaAs quantum point contact, rough typical parameters ----------
mass_ratio = 0.067
gap_eV = 1.5
omega_y, omega_x = 4.0e-3, 1.5e-3     # saddle quanta, eV
fermi = 5.8e-3                        # Fermi level above the saddle, eV
bias = 0.3e-3                         # V
bath = 0.1                            # K
density_cm2, mobility_cm2 = 2.5e11, 1.0e6
squares_per_lead = 2.0
spin_split = 0.5e-3                   # eV
frequency = 2.0e6                     # Hz
k_eV = sc.k / sc.e
G0 = 2 * sc.e**2 / sc.h
mode_levels = (np.arange(4) + 0.5) * omega_y


def saddle_T(energy):
    energy = np.atleast_1d(energy)
    return expit(2 * np.pi * (energy[None, :] - mode_levels[:, None]) / omega_x)


def fano(T):
    return np.sum(T * (1 - T)) / np.sum(T)


T_modes = saddle_T(fermi)[:, 0]
F = fano(T_modes)
hartree = sc.physical_constants["Hartree energy in eV"][0]
current_unit = sc.physical_constants["atomic unit of current"][0]
time_unit = sc.physical_constants["atomic unit of time"][0]
current = bias / hartree / np.pi * T_modes.sum() * current_unit
noise = (2 * bias / hartree / np.pi * np.sum(T_modes * (1 - T_modes))
         * current_unit**2 * time_unit)
conductance = G0 * T_modes.sum()


def transport(voltage, temperature, frozen=False):
    """Current (A) and noise (A^2/Hz) from the energy integrals in SI."""
    kT = k_eV * temperature
    reach = voltage / 2 + 40 * kT
    e = np.linspace(fermi - reach, fermi + reach, 20001)
    if temperature == 0:
        f_l, f_r = np.ones_like(e), np.zeros_like(e)
    else:
        f_l = expit(-(e - fermi - voltage / 2) / kT)
        f_r = expit(-(e - fermi + voltage / 2) / kT)
    T = np.repeat(T_modes[:, None], e.size, axis=1) if frozen else saddle_T(e)
    step = e[1] - e[0]

    def integral(y):
        return step * (y.sum() - 0.5 * (y[0] + y[-1]))

    return (G0 * integral(np.sum(T, axis=0) * (f_l - f_r)),
            2 * sc.e * G0 * integral(noise_kernel(T, f_l, f_r)))


I_si, S_si = transport(bias, 0, frozen=True)
assert abs(I_si / current - 1) < 1e-6 and abs(S_si / noise - 1) < 1e-6
johnson = transport(0.0, bath, frozen=True)[1]
assert abs(johnson / (4 * sc.k * bath * conductance) - 1) < 1e-6

# Sizes of the neglected effects.
I_window, S_window = transport(bias, 0)
F_window = S_window / (2 * sc.e * I_window)
I_warm, S_warm = transport(bias, bath)
S_background = transport(0.0, bath)[1]
F_total = S_warm / (2 * sc.e * I_warm)
F_excess = (S_warm - S_background) / (2 * sc.e * I_warm)

density, mobility = density_cm2 * 1e4, mobility_cm2 * 1e-4
lead_R = squares_per_lead / (density * sc.e * mobility)
lorenz = np.pi**2 * sc.k**2 / (3 * sc.e**2)
power = current * bias / 2
hot = np.sqrt(bath**2 + 2 * power * lead_R / lorenz)
heat_flow = solve_ivp(lambda r, T: power / (lorenz * T), (0, lead_R), [bath],
                      rtol=1e-9, atol=1e-12)
assert abs(heat_flow.y[0, -1] / hot - 1) < 1e-6
I_hot, S_hot = transport(bias, hot)
F_hot = (S_hot - S_background) / (2 * sc.e * I_hot)

T_split = np.concatenate([saddle_T(fermi + spin_split / 2),
                          saddle_T(fermi - spin_split / 2)])
F_split = fano(T_split)
mass = mass_ratio * sc.m_e
lead_fermi = np.pi * sc.hbar**2 * density / mass / sc.e
free_path = sc.hbar * np.sqrt(2 * np.pi * density) * mobility / sc.e
saddle_length = np.sqrt(sc.hbar**2 / (mass * omega_x * sc.e))
assert lead_fermi > fermi and free_path > 10 * saddle_length

# ---------- Output ----------
print("LATTICE TEST (hopping = 1, hbar = 1, one spin)")
print(f"sites per leg and lead: {length}")
print(f"times used in the fits: {times[0]:.0f} to {times[-1]:.0f}")
print(f"window: {mu_right} to {mu_left}; leg energies: +0.3, -0.3")
print(f"T_n at window centre: {T_centre[1]:.4f}, {T_centre[0]:.4f}")
print(f"mean charge rate: evolved {sim_mean:.5f}, formula {th_mean:.5f}")
print(f"variance rate: evolved {sim_var:.5f}, formula {th_var:.5f}")
print(f"variance rate, naive diagonal rule: {th_naive:.5f}")
print(f"third cumulant rate: evolved {sim_third:.5f}, formula {th_third:.5f}")
print(f"Fano factor, full stream: evolved {sim_var / sim_mean:.4f}")
print(f"dilute stream, incident filling: {dilute_filling}")
print(f"dilute variance rate: evolved {sim_dilute_var:.5f}, "
      f"formula {th_dilute_var:.5f}")
print(f"Fano factor, dilute: evolved {sim_dilute_var / sim_dilute_mean:.4f}")
print(f"inverted parabola, largest error in T: {parabola_error:.1e}")
print("GaAs POINT CONTACT (rough typical inputs)")
print(f"effective mass: {mass_ratio} m_e; gap: {gap_eV} eV")
print(f"hbar omega_y: {omega_y*1e3:.1f} meV; hbar omega_x: {omega_x*1e3:.1f} meV")
print(f"Fermi level above saddle: {fermi*1e3:.1f} meV")
print(f"bias: {bias*1e3:.1f} mV; bath temperature: {bath} K")
print(f"density: {density_cm2:.1e} cm^-2; mobility: {mobility_cm2:.1e} cm2/Vs")
for n in range(3):
    print(f"mode {n}: level {mode_levels[n]*1e3:.1f} meV, T = {T_modes[n]:.6f}")
print(f"sum T: {T_modes.sum():.4f}; sum T(1-T): {np.sum(T_modes*(1-T_modes)):.4f}")
print(f"conductance quantum 2e^2/h: {G0*1e6:.3f} uS")
print(f"conductance: {conductance*1e6:.2f} uS")
print(f"current: {current*1e9:.3f} nA")
print(f"full Poisson noise 2eI: {2*sc.e*current:.3e} A^2/Hz")
print(f"shot noise S: {noise:.3e} A^2/Hz")
print(f"square root of S: {np.sqrt(noise)*1e15:.2f} fA/sqrt(Hz)")
print(f"Fano factor F: {F:.4f}")
print("STAIRCASE: Fermi level above saddle, sum T, F")
for level in (1.0, 2.0, 4.0, 5.0, 6.0, 8.0):
    T_here = saddle_T(level * 1e-3)[:, 0]
    print(f"{level:.1f} meV: {T_here.sum():.4f}, {fano(T_here):.5f}")
print("NEGLECTED EFFECTS")
print(f"F with T_n(E) over the window, 0 K: {F_window:.4f}")
print(f"k times bath temperature: {k_eV*bath*1e6:.2f} ueV")
print(f"F from total noise at bath temperature: {F_total:.4f}")
print(f"F after subtracting zero-bias noise: {F_excess:.4f}")
print(f"lead resistance per side: {lead_R:.1f} ohm")
print(f"share of voltage lost in leads: {200*lead_R*conductance:.2f} %")
print(f"Joule heat per side: {power*1e12:.3f} pW")
print(f"heated electron temperature: {hot:.3f} K")
print(f"F with heating, bath zero-bias noise subtracted: {F_hot:.4f}")
print(f"F with spin splitting {spin_split*1e3:.1f} meV, 0 K: {F_split:.4f}")
print(f"hf/eV at {frequency*1e-6:.0f} MHz: {sc.h*frequency/(sc.e*bias):.1e}")
print(f"lead Fermi energy: {lead_fermi*1e3:.2f} meV")
print(f"lead Fermi energy / gap: {lead_fermi/gap_eV:.4f}")
print(f"mean free path: {free_path*1e9:.0f} nm")
print(f"saddle length sqrt(hbar/(m omega_x)): {saddle_length*1e9:.1f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
LATTICE TEST (hopping = 1, hbar = 1, one spin)
sites per leg and lead: 228
times used in the fits: 30 to 137
window: -0.6 to 0.6; leg energies: +0.3, -0.3
T_n at window centre: 0.9861, 0.2993
mean charge rate: evolved 0.24404, formula 0.24405
variance rate: evolved 0.04225, formula 0.04222
variance rate, naive diagonal rule: 0.08807
third cumulant rate: evolved 0.01375, formula 0.01376
Fano factor, full stream: evolved 0.1731
dilute stream, incident filling: 0.2
dilute variance rate: evolved 0.04076, formula 0.04074
Fano factor, dilute: evolved 0.8356
inverted parabola, largest error in T: 4.9e-06
GaAs POINT CONTACT (rough typical inputs)
effective mass: 0.067 m_e; gap: 1.5 eV
hbar omega_y: 4.0 meV; hbar omega_x: 1.5 meV
Fermi level above saddle: 5.8 meV
bias: 0.3 mV; bath temperature: 0.1 K
density: 2.5e+11 cm^-2; mobility: 1.0e+06 cm2/Vs
mode 0: level 2.0 meV, T = 1.000000
mode 1: level 6.0 meV, T = 0.302007
mode 2: level 10.0 meV, T = 0.000000
sum T: 1.3020; sum T(1-T): 0.2108
conductance quantum 2e^2/h: 77.481 uS
conductance: 100.88 uS
current: 30.264 nA
full Poisson noise 2eI: 9.698e-27 A^2/Hz
shot noise S: 1.570e-27 A^2/Hz
square root of S: 39.62 fA/sqrt(Hz)
Fano factor F: 0.1619
STAIRCASE: Fermi level above saddle, sum T, F
1.0 meV: 0.0149, 0.98506
2.0 meV: 0.5000, 0.50000
4.0 meV: 1.0000, 0.00046
5.0 meV: 1.0149, 0.01450
6.0 meV: 1.5000, 0.16667
8.0 meV: 2.0000, 0.00023
NEGLECTED EFFECTS
F with T_n(E) over the window, 0 K: 0.1584
k times bath temperature: 8.62 ueV
F from total noise at bath temperature: 0.2075
F after subtracting zero-bias noise: 0.1502
lead resistance per side: 49.9 ohm
share of voltage lost in leads: 1.01 %
Joule heat per side: 4.540 pW
heated electron temperature: 0.169 K
F with heating, bath zero-bias noise subtracted: 0.1840
F with spin splitting 0.5 meV, 0 K: 0.1348
hf/eV at 2 MHz: 2.8e-05
lead Fermi energy: 8.93 meV
lead Fermi energy / gap: 0.0060
mean free path: 8249 nm
saddle length sqrt(hbar/(m omega_x)): 27.5 nm
ALL CHECKS PASSED
```
